Inhibitor loss and five-cycle replenishment in area-selective deposition

**The problem**

In area-selective deposition, a film is meant to grow on one part of a surface and not on another. The part to be kept clean is covered with a layer of inhibitor molecules. Each deposition cycle has two half-steps: a precursor is admitted first, then a co-reactant completes the growth reaction. The co-reactant also strips a little of the inhibitor.

Suppose that each cycle removes 0.2 percent of the inhibitor still present. The layer is complete at the start, and after every five cycles a replenishment step makes it complete again.

(a) Find the uncovered fraction after k cycles without replenishment.

(b) Show that with replenishment every five cycles the uncovered fraction stays just below one percent. Explain the "just" without relying on a calculator.

(c) Is five the longest interval that meets a limit of one percent? How much larger could the loss per cycle be?

(d) What changes if each cycle removes 0.2 percent of the original, complete layer?

(e) Apply the result to 100 cycles with a thiol inhibitor on copper, and judge whether the margin would survive in practice.

Conventions: p = 0.002 is the loss per cycle, q = 1 − p, and n is the number of cycles between replenishments. The covered fraction after k cycles is c_k, and the uncovered fraction is u_k = 1 − c_k. These are fractions of inhibitor sites, averaged over a large surface. "Uncovered area" means the area of the empty sites, whether or not a precursor molecule can fit into each gap. All these quantities are dimensionless, so the choice of unit system plays no part.

**Hints**

1. Write the coverage after one cycle in terms of the coverage before it. Which quantity is multiplied by p?

2. For (b), add up the amounts lost in the separate cycles. Compare each with the amount lost in the first.

3. For (c), take logarithms, and watch the sign when you divide by the logarithm of a number below one.

4. For (e), first find the distance between the peak and the limit. Then ask which neglected effects are larger than that distance.

**Solution**

**(a) Loss within one block**

A cycle that begins with coverage c_(k−1) removes p c_(k−1). What remains is

c_k = c_(k−1) − p c_(k−1) = q c_(k−1).

Each cycle multiplies the coverage by the same factor q. Starting from c_0 = 1, k cycles give

c_k = q^k,

u_k = 1 − q^k = 1 − (1 − p)^k.

The physical assumption is that every molecule present has the same chance p of being removed in a cycle, whatever its age and surroundings. Then q^k is the chance that a given molecule survives k cycles.

**(b) The peak and its bounds**

The uncovered fraction grows throughout a block, because

u_k − u_(k−1) = q^(k−1) − q^k = q^(k−1)(1 − q) = p q^(k−1) > 0.

The largest value in a block is therefore the last one, reached just before replenishment. Complete replenishment sets the coverage back to 1, so the next block repeats the first. It is enough to examine u_5:

u_5 = 1 − 0.998^5 = 0.00996 = 0.996 percent.

To see why this lies just below one percent, add up the losses. Cycle k + 1 removes p c_k = p(1 − u_k), so after n cycles

u_n = p(1 − u_0) + p(1 − u_1) + … + p(1 − u_(n−1))

= np − p[u_0 + u_1 + … + u_(n−1)].

The first term is what would be lost if every cycle removed as much as the first. The bracket corrects for molecules that are already gone and cannot be lost again. For n ≥ 2 the bracket contains u_1 = p > 0, so it is positive and

u_n < np.

With n = 5 this reads u_5 < 5 × 0.002 = 0.01, which proves the claim.

The same sum shows how small the correction is. It gives u_k ≤ kp for every k, so the bracket is at most

p[0 + 1 + … + (n − 1)] = p n(n − 1)/2.

Replacing the bracket by this larger number can only lower the result. Hence

np − p² n(n − 1)/2 ≤ u_n < np.

For the present numbers the subtracted term is 0.000004 × 10 = 0.00004, and

0.99600 percent ≤ u_5 < 1 percent.

The peak itself is 0.996008 percent, very near the lower bound. The distance to the limit is 0.004 percentage points, or 0.4 percent of the limit.

The values through one block are:

after cycle 1: 0.2000 percent
after cycle 2: 0.3996 percent
after cycle 3: 0.5988 percent
after cycle 4: 0.7976 percent
after cycle 5: 0.9960 percent

The steps shrink slightly, as p q^(k−1) requires. The average over the five cycle ends follows from the geometric sum q + q² + … + q^n = q(1 − q^n)/(1 − q), in which 1 − q = p:

mean = 1 − q(1 − q^n)/(np)

= 1 − 0.998 × 0.00996008/0.01 = 0.00598,

or 0.598 percent.

The precursor meets a better surface than these values suggest. It enters at the start of each cycle, before that cycle's stripping, and so sees u_0 to u_4. The largest uncovered fraction it meets is 0.798 percent. The 0.996 percent surface is met by the replenishment step, provided that this follows directly after the fifth cycle.

A simulation that followed 400,000 separate sites through 20 blocks gave an average peak of 0.997 percent. Its statistical uncertainty is about 0.0035 percentage points, nearly as large as the margin. The simulation thus supports the value of the peak, while the strict statement "below one percent" rests on the inequality.

**(c) The longest interval and the largest loss**

Let U = 0.01 be the limit. The requirement u_n < U means q^n > 1 − U, and taking logarithms gives

n ln q > ln(1 − U).

Since q < 1, ln q is negative, and dividing by it reverses the inequality:

n < ln(1 − U)/ln q = 5.02.

Five is therefore the longest whole number of cycles allowed. With six cycles, at the same loss per cycle, the peak is 1.194 percent. This applies the limit to the peak reached just before replenishment. If the limit were applied only to the surface the precursor meets, six cycles would just pass, since the precursor then sees at most u_5.

Now keep n = 5 and let the loss vary. The limit is reached when (1 − p_max)^n = 1 − U, so

p_max = 1 − (1 − U)^(1/n) = 1 − 0.99^(1/5) = 0.2008 percent.

The loss may exceed 0.2 percent by only 0.4 percent of its own value. This matters for the wording of the problem. If "0.2 percent" is a measured figure rounded to one digit, the true loss could be 0.23 percent, and the claim would fail. The statement holds for p = 0.00200, not for every loss that rounds to 0.2 percent.

**(d) A constant amount per cycle**

If each cycle removes 0.2 percent of the original layer, the losses in a block are equal and

u_5 = 5 × 0.2 percent = 1 percent.

The limit is reached, and the peak is not below it. The words "just below" thus depend on the loss shrinking as the layer thins, as it does when it is proportional to what remains. Over five cycles the two laws differ by 0.004 percentage points. Over 100 cycles without replenishment the difference is plain: the constant amount gives 20 percent, the proportional loss 18.1 percent.

**(e) A thiol layer on copper**

Take an oxide film grown at 0.1 nm per cycle beside copper pads protected by a thiol layer. The layer has 4.5 molecules per nm², and the process runs at 150 °C. These values are chosen for illustration; the loss of 0.2 percent is given by the exercise and is not a measured property of thiols. One hundred cycles give

100 × 0.1 nm = 10 nm

of film in 20 blocks, with 0.5 nm grown between replenishments. Without any replenishment the uncovered fraction would end at 18.1 percent. With it, the model's peak remains 0.996 percent in every block.

The margin of 0.004 percentage points must now be compared with what the model leaves out. Three effects can be sized directly; two more are treated in the variations.

*Easier loss beside a gap.* A molecule with a missing neighbour may be held less firmly. Suppose its chance of loss is doubled, and let the molecules form a triangular lattice with six neighbours each. While gaps are few and isolated, a fraction of about 6u_k of the molecules sits beside a gap. Each has an additional chance p of being lost in the next cycle. With u_k ≈ kp, the extra loss in one block is, to leading order,

6p² [0 + 1 + 2 + 3 + 4] = 6 × 0.000004 × 10 = 0.00024,

or 0.024 percentage points. This is six times the margin and lifts the peak to 1.020 percent. A simulation of five cycles on a lattice of 2000 by 2000 sites gave an extra loss of 0.023 percentage points. That corresponds to about 900 extra missing molecules, for which a counting scatter of some 3 percent is expected. The leading-order estimate is good enough here, and either figure takes the peak over the limit.

*Scatter on a small pad.* The value 0.996 percent is an average. A pad of 20 nm by 20 nm carries

N = 4.5 × 400 = 1800 molecules.

If the molecules are lost independently, the number missing at the peak follows a binomial distribution, with mean and standard deviation

N u_5 = 17.93,

√[N u_5(1 − u_5)] = 4.21.

The average uncovered area is 3.98 nm². One percent of 1800 is 18 molecules, and the chance that 18 or more are missing is 52.5 percent. This exceeds one half although the mean is below 18, because the case of exactly 18 is counted. That case alone has a probability of about 0.4/4.21, or 9 percent, so the chance of being strictly above the limit is about 43 percent. For pads of this size, the one-percent statement describes the average over many pads and guarantees nothing for a single one.

*Temperature drift.* Suppose the loss is thermally activated, p ∝ exp(−E/kT), where k is here Boltzmann's constant, with an assumed barrier E = 1.2 eV. Differentiating ln p = constant − E/kT gives

d(ln p)/dT = E/(kT²).

At T = 423 K this is 7.8 percent per kelvin. The loss may rise by 0.4 percent before the limit is reached, so the permitted temperature rise is

0.0040/0.0778 K ≈ 0.05 K.

A rise of 5 K brings the peak to 1.46 percent. If the stripping is instead a chemical attack with a low barrier, the sensitivity is smaller in proportion to E.

Each of these effects exceeds the margin for the values chosen. The calculation in (b) is correct for its assumptions, but a process designed to stay below one percent should not be run at five cycles on the strength of it. Under the same assumptions, replenishing every four cycles gives a peak of 0.798 percent. That leaves room for the assumed loss beside gaps, though not for the 5 K rise: there the loss per cycle is close to 0.29 percent, and four cycles give about 1.17 percent. Nor does it protect a single small pad: the mean number missing falls to 1800 × 0.00798 = 14.4, but the chance that 18 or more are missing is still about 20 percent.

**Variation 1: replenishment that misses some gaps**

*Suppose each replenishment refills only a fraction r of the gaps. What peak is reached after many blocks, and how complete must the refill be?*

Let u be the peak in one block. After replenishment a fraction (1 − r)u is still uncovered, so the next block begins with coverage 1 − (1 − r)u. Its n cycles multiply this by q^n, and the next peak is

u′ = 1 − q^n[1 − (1 − r)u].

A steady peak u* repeats itself, u′ = u = u*. Multiplying out the bracket,

u* = 1 − q^n + q^n(1 − r)u*,

and collecting the terms in u*,

u* = (1 − q^n)/[1 − (1 − r)q^n].

Two limits check this. For r = 1 it returns u_n. For r = 0 it gives u* = 1: with no refill, the whole layer is eventually lost.

Subtracting the steady equation from the equation for u′ shows how the peak settles:

u′ − u* = (1 − r)q^n (u − u*).

For r = 0.9 the factor is 0.1 × 0.990 = 0.099, so each block reduces the distance to the steady value about tenfold. That value is

u* = 0.00996008/(1 − 0.0990) = 0.01105,

or 1.11 percent. The limit is already passed in the second block, whose peak is 0.00996 + 0.099 × 0.00996 = 0.01095.

For the smallest permitted refill, set u* = U. Then

1 − (1 − r)q^n = (1 − q^n)/U = 0.996008,

1 − r = (1 − 0.996008)/0.990040 = 0.00403.

At least 99.6 percent of the gaps must be refilled each time. The assumption of complete replenishment is thus a demanding one: missing one gap in a hundred is enough to break the limit.

**Variation 2: film that nucleates in the gaps**

*Suppose an empty site that meets the precursor turns into film with probability s. Replenishment fills all sites that are still empty, but inhibitor does not attach to the film, and the film is not removed. How large is the area without inhibitor at the end of 100 cycles?*

Follow one block that begins with all its available sites covered. Let b_k be the fraction of these sites that is empty and free of film after cycle k, and let t = 1 − s. In each cycle the precursor acts first and leaves a fraction t of the empty sites free of film. The co-reactant then opens new gaps amounting to p q^(k−1). Hence

b_k = t b_(k−1) + p q^(k−1), with b_0 = 0.

A gap opened in cycle j meets the precursor in each of the n − j later cycles of the block, so adding the contributions gives

b_n = p[t^(n−1) + q t^(n−2) + … + q^(n−1)].

Multiplying the bracket by (q − t) cancels all terms except the first and last, leaving q^n − t^n. For q ≠ t,

b_n = p(q^n − t^n)/(q − t).

Of the fraction 1 − q^n that has lost its inhibitor, b_n can be refilled. The rest is lost permanently:

G = 1 − q^n − b_n.

After M − 1 blocks a fraction (1 − G)^(M−1) of the surface can still carry inhibitor. One more block multiplies this by q^n, so the peak in block M is

u_peak = 1 − q^n(1 − G)^(M−1).

For s = 0.1 and n = 5, t^5 = 0.59049 and q^5 = 0.99004. Then

b_5 = 0.002 × 0.39955/0.098 = 0.00815,

G = 0.00996 − 0.00815 = 0.00181.

In block 20 the peak is 1 − 0.99004 × (1 − 0.00181)^19 = 0.0434, or 4.3 percent.

The limits are instructive. For s = 0, b_n = 1 − q^n and G = 0, which is the original problem. For s = 1, t = 0 and b_n = p q^(n−1), so

G = 1 − q^(n−1)(q + p) = 1 − q^(n−1),

because q + p = 1. The peak after 100 cycles is then 1 − q^5 q^(4×19) = 1 − q^81 = 15.0 percent. This is not far below the 18.1 percent found with no replenishment at all.

With the values chosen here, nucleation moves the result furthest of all the effects considered; a much smaller s would change that order. Its damage accumulates from block to block, while the others leave a roughly steady peak. The model counts each nucleus as one site, and this is a serious limit, because a real nucleus can spread sideways over its neighbours. After 20 blocks a fraction 1 − (1 − G)^20 ≈ 3.6 percent of the sites carries film, or about 0.16 nuclei per nm². If each spread at the growth rate of 0.1 nm per cycle, the radii would range up to 10 nm, with a mean area of about π × 100/3 ≈ 100 nm². The summed area would then be more than ten times that of the surface, and the islands would merge into a closed film. At a tenth of that speed they would still cover about 15 percent. The 4.3 percent is therefore a count of sites and not a measure of the selectivity of a real film. Besides a smaller p or s, the model offers two remedies. One is to etch the unwanted film away before each replenishment without harming the inhibitor, which restores G = 0. The other is a shorter interval. For n = 1, b_1 = p and G = 1 − q − p = 0: each gap is refilled before it meets the precursor. The price is a replenishment step in every cycle, and the result needs complete refill and stripping by the co-reactant alone; any gap the refill misses does meet the precursor. A moderate shortening is not enough for s = 0.1: with n = 2 the formulas above give G = 0.0002 and a peak of 1.37 percent after 100 cycles.

The main values are collected in the numerical output; the intermediate ones follow from the formulas above.

Table of computed values

```
Loss per cycle: 0.200 % of remaining layer
Replenishment interval: 5 cycles
Allowed uncovered fraction: 1.000 %
Uncovered after cycle 1: 0.2000 %
Uncovered after cycle 2: 0.3996 %
Uncovered after cycle 3: 0.5988 %
Uncovered after cycle 4: 0.7976 %
Uncovered after cycle 5: 0.9960 %
Lower bound on peak: 0.996000 %
Peak uncovered, more digits: 0.996008 %
Upper bound n*p (also constant-amount loss): 1.000000 %
Margin below limit: 0.003992 percentage points
Mean uncovered over cycle ends: 0.5984 %
Peak from site simulation: 0.997 %
Interval limit before rounding down: 5.0201 cycles
Peak with six-cycle interval: 1.1940 %
Largest permitted loss per cycle: 0.20080 %
Growth per cycle (rough): 0.10 nm
Total cycles: 100; blocks: 20
Film thickness: 10.0 nm
Uncovered without replenishment: 18.14 %
Example refill of gaps: 90.0 %
Steady peak at that refill: 1.1055 %
Smallest permitted refill: 99.597 %
Example nucleation probability s: 0.10
Final peak at that s, no removal: 4.34 %
Final peak at s = 1, no removal: 14.97 %
Loss enhancement beside a gap: 2.0 times
Extra uncovered, leading formula: 0.0240 points
Extra uncovered, lattice simulation: 0.0229 points
Peak including leading extra loss: 1.0200 %
Inhibitor density (rough): 4.5 per nm2
Pad side: 20.0 nm; molecules: 1800
Mean uncovered area on pad: 3.984 nm2
Molecules missing at peak, mean: 17.93
Molecules missing at peak, std. deviation: 4.21
Missing molecules that reach the limit: 18
Chance pad is at or above limit: 52.5 %
Process temperature: 150.0 C = 423.15 K
Assumed loss barrier: 1.20 eV
Relative rise of loss per kelvin: 7.78 %
Permitted temperature rise: 0.052 K
Peak after a 5.0 K rise: 1.460 %
```
